# Static enthalpy of hafnia polymorphs from the Murnaghan equation, part 2

Which hafnia (HfO$_2$) polymorph is stable under pressure, and can compression favour the polar phase $Pca2_1$ of ferroelectric films? Its competitors are monoclinic $P2_1/c$ (the ordinary bulk phase), antipolar orthorhombic $Pbca$, tetragonal $P4_2/nmc$ and cotunnite-type $Pnma$.

Energies $E$, enthalpies $H=E+PV$ and volumes $V$ are per HfO$_2$ unit. Pressure $P$ is positive in compression, and $1$ eV/Å$^3=160.218$ GPa. The crystal is static and the load hydrostatic. At $P=0$ a phase has energy $E_0$, volume $V_0$ and bulk modulus $B_0$. The bulk modulus is $B=-V\,dP/dV=B_0+bP$ with constant $b$; a prime on $V$ or $B$ means $d/dP$. At a given pressure the phase with the lowest $H$ is stable.

**Theorem (static Murnaghan enthalpy).** With $u=1+bP/B_0$, for $P>-B_0/b$ and $b\neq1$,

$$H(P)=E_0+\frac{B_0V_0}{b-1}\left[\left(1+\frac{bP}{B_0}\right)^{1-1/b}-1\right].$$

The volume is $V=V_0u^{-1/b}$, and $dH/dP=V$. The incompressible estimate $E_0+PV_0$ is too high, for $P\ge0$ by at most $P^2V_0/(2B_0)$.

For the monoclinic phase with $V_0=34.5$ Å$^3$, $B_0=190$ GPa and $b=4$, the theorem gives $H-E_0=2.1011$ eV at 10 GPa; the incompressible estimate is $52.2$ meV too high.

Subscript $m$ denotes the monoclinic phase and $x$ a competitor that is higher in energy and denser at zero pressure:

$$\Delta E=E_{0x}-E_{0m}>0,\quad D=V_{0m}-V_{0x}>0,\quad C=\frac{V_{0m}}{B_{0m}}-\frac{V_{0x}}{B_{0x}} .$$

**Proposition 2 (crossing pressure).** For incompressible phases the enthalpies cross at $P_0=\Delta E/D$. To first order in the compressibilities the crossing is at

$$P_t\simeq P_0+\frac{P_0^2C}{2D}.$$

**Remark 4 (effect of an error in the energy).** With $g=V_m-V_x$ the volume gap at the crossing, raising the energy of $x$ by a small $\delta E$ moves the crossing by

$$\delta P=\frac{\delta E}{g}.$$

### Five phases

The parameters below are round, rough typical values. They were not calculated here for hafnia.

| Phase | $E_0$ (meV) | $V_0$ (Å$^3$) | $B_0$ (GPa) | $b$ |
|---|---:|---:|---:|---:|
| $P2_1/c$ | 0 | 34.5 | 190 | 4 |
| $Pbca$ | 30 | 33.2 | 210 | 4 |
| $Pca2_1$ | 70 | 33.4 | 210 | 4 |
| $P4_2/nmc$ | 150 | 32.8 | 200 | 5 |
| $Pnma$ | 260 | 30.2 | 250 | 4 |

Take the polar phase $Pca2_1$ at 10 GPa. Here $u=1.190476$, $u^{3/4}=1.139700$ and the prefactor is $14.5926$ eV, so

$$H-E_0=14.5926\times0.139700=2.0386\ \text{eV}.$$

The monoclinic value from Part I is $2.1011$ eV. The enthalpy difference is therefore

$$H_x-H_m=70-62.5=7.5\ \text{meV}.$$

The incompressible estimate is too high by $46.1$ meV for the polar phase and by $52.2$ meV for the monoclinic phase. Most of this cancels, and $6.1$ meV remains.

For the crossing of this pair, $D=1.1$ Å$^3$ and

$$P_0=\frac{0.070}{1.1}\times160.218=10.20\ \text{GPa},$$

$$C=\frac{34.5}{190}-\frac{33.4}{210}=0.0225\ \text{Å}^3/\text{GPa}.$$

The first correction is $10.20^2\times0.0225/2.2=1.06$ GPa, which gives $11.26$ GPa. The full formula gives $11.32$ GPa. The crossings of all four competitors with the monoclinic phase are, in GPa:

| Phase | Incompressible | First order | Full |
|---|---:|---:|---:|
| $Pbca$ | 3.70 | 3.82 | 3.82 |
| $Pca2_1$ | 10.20 | 11.26 | 11.32 |
| $P4_2/nmc$ | 14.14 | 15.17 | 15.37 |
| $Pnma$ | 9.69 | 10.35 | 10.36 |

These digits compare the approximations with one another. The rough parameters do not fix the pressures so finely. A scan of each pair from 0 to 30 GPa in steps of 0.01 GPa found one change of sign, so no second crossing was seen in that range.

### Proposition 3 (a phase that pressure cannot stabilize)

*Let two phases have the same $B_0$ and $b$. If one has both the higher $E_0$ and the higher $V_0$, its enthalpy is the higher one at every $P\ge0$.*

*Proof.* The theorem can be written $H=E_0+V_0f(P)$, where

$$f(P)=\frac{B_0}{b-1}\left(u^{1-1/b}-1\right)=\int_0^P w^{-1/b}\,dP',\qquad w=1+\frac{bP'}{B_0}.$$

The function $f$ is common to both phases and is not negative, because its integrand is positive. The difference of the enthalpies is the difference of the $E_0$, which is positive, plus the difference of the $V_0$ times $f$, which is not negative. $\square$

The proposition applies to $Pca2_1$ and $Pbca$ in the table. The polar phase lies 40 meV higher and is larger by 0.2 Å$^3$. Hydrostatic compression therefore never makes it the most stable phase in this model, even though it passes below the monoclinic phase at 11.3 GPa. The crossing there is between two phases that are both metastable.

In this model, with its rough parameters, the sequence of stable phases up to 30 GPa is $P2_1/c$ below 3.8 GPa, $Pbca$ from there to 13.2 GPa, and $Pnma$ above. The tetragonal phase does not appear in it either.

The polar phase comes nearest to stability at the first of these transitions, where it is still 45 meV too high. The slopes explain the position. Below 3.8 GPa the polar phase is denser than the stable monoclinic phase, so its excess enthalpy falls with pressure. Between 3.8 and 13.2 GPa it is less dense than the stable $Pbca$, so the excess rises. It goes on rising against the still denser $Pnma$.

### How far the numbers can be trusted

The volume gap between $P2_1/c$ and $Pca2_1$ at their crossing is $0.896$ Å$^3$. By Remark 4, an error of 10 meV in the energy difference moves the crossing by about

$$\frac{0.010\times160.218}{0.896}=1.8\ \text{GPa}.$$

This exceeds the whole shift due to compressibility, which is 1.1 GPa.

The bulk modulus matters too. Lower $B_{0m}$ by $10\%$, to 171 GPa, with all other parameters held fixed. Then $C$ rises to $34.5/171-33.4/210=0.0427$ Å$^3$/GPa, nearly twice its former value, because it is a small difference of two larger numbers. The full crossing moves from 11.3 to 12.8 GPa.

The form of the equation of state is much less important here. The third-order Birch–Murnaghan equation with the same $V_0$, $B_0$ and $b$ changes none of the four crossings with the monoclinic phase by more than 0.003 GPa. One reason is that $V'=-V/B$ and $V''=(1+B')V/B^2$ at $P=0$ depend on those three parameters alone. Two such equations therefore agree in $V$ through order $P^2$, and in $H$ through order $P^3$. The other reason is that part of the remaining difference is common to both phases and cancels at their crossing.

### From a hydrostatic crystal to a film

A film on a substrate is stressed in its plane and free at its surface. Let the in-plane stress be $\sigma$ in both directions, positive in tension. The mean of the three normal stresses is $2\sigma/3$, so the equivalent pressure is $P=-2\sigma/3$. A compressive stress of 3 GPa corresponds to $P=2$ GPa, and a tensile stress of the same size to $P=-2$ GPa. The enthalpy of $Pca2_1$ above $P2_1/c$ is 56.5 meV in the first case and 84.0 meV in the second. These values assume that the stress stays the same when the phase changes. A thick substrate instead holds the in-plane size of the film fixed, so the stress changes during the transformation. Take the stated stress as that of the monoclinic film, an isotropic crystal with Poisson ratio 0.3, and a volume difference shared equally by three directions. The two values then rise by roughly 8 and 11 meV.

In the compressive case the linear term contributes $-2\times1.1/160.218$ eV, or $-13.7$ meV. Hydrostatic compressibility adds only 0.27 meV, and the shear that a biaxial stress also contains adds about 0.5 meV if both phases are isotropic with Poisson ratio 0.3. That value is a difference of two terms of 3 to 4 meV each; with Poisson ratios of 0.33 for the monoclinic and 0.27 for the polar phase it grows to 1.7 meV. At such pressures the incompressible formula is sufficient for this pair, and the effects outside the model are far more important.

**Shape.** Let $\epsilon_V$ be the relative volume difference between the phases and $\epsilon_A$ their relative difference in area in the film plane. To linear order the stress contributes $-\sigma V_0\epsilon_A$ to the enthalpy difference. If the volume difference were shared equally by three directions, $\epsilon_A$ would be $2\epsilon_V/3$. Write $\epsilon_A=2\epsilon_V/3+\delta$. Then

$$-\sigma V_0\epsilon_A=PV_0\epsilon_V-\sigma V_0\delta .$$

The first term is the hydrostatic one. For an assumed $|\delta|=2\%$ and $|\sigma|=3$ GPa, the second has the size $3\times33.4\times0.02/160.218$ eV, or 12.5 meV. Its sign depends on the orientation of the grain and on the sign of the stress.

**Vibrations.** A harmonic oscillator of angular frequency $\omega$ has the free energy

$$F=\frac{\hbar\omega}{2}+k_BT\ln\left(1-e^{-\hbar\omega/k_BT}\right).$$

Differentiation gives

$$\omega\frac{dF}{d\omega}=\frac{\hbar\omega}{2}+\frac{\hbar\omega}{e^{\hbar\omega/k_BT}-1},$$

which is its mean energy. A small relative lowering of the frequency thus lowers $F$ by that fraction of the mean energy. An HfO$_2$ unit has three atoms and nine such modes. Take a rough common quantum of 45 meV and frequencies assumed 3% lower in one phase. Evaluating $F$ at both frequencies, that phase gains 6.1 meV at 0 K, 8.7 meV at 300 K and 21.8 meV at 900 K, roughly the temperature of an anneal. The linear rule gives 21.5 meV for the last of these.

**Surfaces.** A spherical grain of diameter $d$ has the area $6/d$ per unit volume. If the surface energies of two phases differ by $\Delta\gamma$, the difference per formula unit is about $6\Delta\gamma V_0/d$, when the small change of grain area that comes from the different volumes of the phases is neglected. For an assumed $\Delta\gamma=0.3$ J/m$^2$ and $d=10$ nm this is 37.5 meV.

**Electric field.** A polarization $P_s$ parallel to a field $\mathcal E$ lowers the enthalpy of the polar phase by $P_s\mathcal E V_0$. For 50 µC/cm$^2$ and 2 MV/cm this is 20.8 meV. The difference in dielectric response between the phases is left out, and the gain ends when the field is removed.

If surfaces and field both favoured the polar phase, they would together supply 58.3 meV. The static enthalpy at $P=2$ GPa puts that phase 56.5 meV above the monoclinic one. Clamping by the substrate would raise the latter value to roughly 64 meV, which is more than that sum. Numbers this rough cannot settle the sign of the total. They show that effects outside the static enthalpy can be as large as the static difference itself, so static enthalpy alone is not a safe guide to which of these two phases is favoured in a film with 10 nm grains. The phase $Pbca$ must also be considered, since it lies below the polar phase in the static model and does not share the linear field term.

### Comparison with real films

A film thickness of about 10 nm, a stress of a few GPa and a field of a few MV/cm are typical orders of magnitude for ferroelectric hafnia capacitors. The grain diameter was taken equal to that thickness; a spherical grain of half the diameter would double the surface term, while halving the width of a columnar grain at fixed film thickness raises it only by a factor of about 1.5 to 1.7. The polarization of 50 µC/cm$^2$ is meant for a single domain aligned with the field; a polycrystalline film usually shows a smaller remanent value. The surface energy difference is an assumed value, and the surface term is proportional to it. Real films break the assumption of an infinite, static crystal under hydrostatic load. For the inputs above, grain shape, clamping by the substrate, vibrations, surfaces and the electric field each move the enthalpy difference by roughly 6 to 40 meV, against 0.3 meV from hydrostatic compressibility at 2 GPa. Many films also contain zirconium or dopants, which change $\Delta E$ itself; that change is not estimated here. Finally, a film may remain in a phase that is not the most stable one because the barrier to transformation is high, and comparing the enthalpies of the phases alone does not give that barrier.

For bulk hafnia at 10 GPa and above, compressibility counts for more. With the parameters used here, it shifts the crossings with the monoclinic phase in that range by about 0.7 to 1.2 GPa, and the closed formula includes this at no extra cost. The $P2_1/c$–$Pbca$ crossing near 4 GPa shifts by only about 0.1 GPa. Vibrations remain important: at 300 K the assumed 8.7 meV would move the $P2_1/c$–$Pbca$ crossing, where the volume gap is 1.217 Å$^3$, by about $0.0087\times160.218/1.217=1.1$ GPa. The remaining values for all five phases are in the numerical output.

## Calculated quantities

```
1 eV/A3 = 160.218 GPa; all energies, volumes per HfO2
Rough inputs: E0 (meV), V0 (A3), B0 (GPa), b
  P2_1/c        0   34.5    190  4.0
  Pbca         30   33.2    210  4.0
  Pca2_1       70   33.4    210  4.0
  P4_2/nmc    150   32.8    200  5.0
  Pnma        260   30.2    250  4.0
P2_1/c and Pca2_1 at 10 GPa, pieces of the formula:
  P2_1/c: u=1+bP/B0 = 1.210526, u^(1-1/b) = 1.154066
    B0*V0/(b-1) = 13.6377 eV
  Pca2_1: u=1+bP/B0 = 1.190476, u^(1-1/b) = 1.139700
    B0*V0/(b-1) = 14.5926 eV
At 10 GPa: V (A3), P*V0 (eV), H-E0 (eV), H-E0-P*V0 (meV)
  P2_1/c     32.891  2.1533  2.1011  -52.21
  Pbca       31.784  2.0722  2.0264  -45.80
  Pca2_1     31.975  2.0847  2.0386  -46.07
  P4_2/nmc   31.368  2.0472  2.0005  -46.67
  Pnma       29.100  1.8849  1.8495  -35.39
Bound P^2*V0/(2*B0), P2_1/c at 10 GPa: 56.67 meV
H - H(P2_1/c) in meV at 5, 10, 15 GPa
  Pbca         -8.9   -44.7   -78.1
  Pca2_1       37.3     7.5   -20.0
  P4_2/nmc     98.3    49.4     3.3
  Pnma        130.3     8.4  -106.7
Crossing with P2_1/c (GPa): incompressible, first-order, full;
  then volume gap at the full crossing (A3)
  Pbca        3.70   3.82   3.82  1.217
  Pca2_1     10.20  11.26  11.32  0.896
  P4_2/nmc   14.14  15.17  15.37  1.430
  Pnma        9.69  10.35  10.36  3.776
Lowest phase: P2_1/c to 3.82 GPa, Pbca to 13.22 GPa,
  then Pnma (searched up to 30 GPa)
Pca2_1 closest to lowest phase: 44.7 meV at 3.83 GPa
Compressibility part of Pca2_1 - P2_1/c at 2 GPa: 0.27 meV
  same at 10 GPa: 6.14 meV
Film, biaxial stress 3 GPa: mean pressure 2 GPa
  Pca2_1 - P2_1/c, compressive: 56.5 meV
  Pca2_1 - P2_1/c, tensile: 84.0 meV
  shape work, 2% area misfit: 12.5 meV
Vibrations, 45 meV quantum, 3% softer:
  6.1 meV at 0 K, 8.7 meV at 300 K, 21.8 meV at 900 K
Surface, 0.3 J/m2, 10 nm grain: 37.5 meV
Field, 50 uC/cm2, 2 MV/cm: 20.8 meV
Birch-Murnaghan: largest crossing shift 0.003 GPa
10 meV error moves Pca2_1 crossing by about 1.79 GPa
P2_1/c B0 lower by 10%: Pca2_1 crossing at 12.84 GPa
Formula ends for P2_1/c at P = -47.5 GPa
```
